## Sticking from a distribution of barriers: the hole model

### 1. Premises and conventions

A gas of diatomic molecules of mass $m$ strikes a clean surface on which a molecule can dissociate and stick. The sticking probability $S$ is the fraction of arriving molecules that do so. The derivation rests on six premises.

1. The gas is in equilibrium at temperature $T$, so its velocities follow Maxwell's distribution. We write $\beta = 1/(k_BT)$.
2. The motion is classical, and the surface atoms stay at rest and take up no energy.
3. The impact is sudden. All coordinates other than the height $z$ above the surface (impact site, orientation, phase of the vibration) keep their values during the impact. Together they form the configuration $q$.
4. Configurations occur with a probability measure $d\mu(q)$, $\int d\mu = 1$, which depends neither on the velocity of the molecule nor on $T$.
5. At fixed $q$ the molecule moves along $z$ in a potential that vanishes far from the surface. On the way to the dissociated state this potential has a top of height $V(q)$. Configurations without a path to dissociation are given $V=+\infty$.
6. A molecule that passes the top sticks.

The energy that matters is the normal energy $E = mv_z^2/2$, where $v_z>0$ is the speed towards the surface. Motion parallel to the surface has no influence, by premises 3 and 4. All barriers are measured from the potential energy of the molecule far from the surface.

### 2. The sticking curve counts open configurations

At fixed $q$ the motion is one-dimensional and conserves energy. The molecule therefore passes the top if $E>V(q)$ and is turned back if $E<V(q)$. With the unit step function $\Theta$,

$$S(E)=\int d\mu(q)\,\Theta\big(E-V(q)\big). \tag{1}$$

This is the fraction of configurations whose barrier lies below $E$. These configurations form a "hole" in configuration space through which molecules of energy $E$ react, and the hole widens as $E$ grows. Since the derivative of a step function is a delta function,

$$\frac{dS}{dE}=\int d\mu(q)\,\delta\big(E-V(q)\big)\equiv P(E), \tag{2}$$

where $P(V)\,dV$ is the fraction of configurations with a barrier between $V$ and $V+dV$. Premise 4 is needed here: if $\mu$ depended on $E$, the derivative would contain a second term.

**Example.** Let the barrier depend on the angle $\theta$ between molecular axis and surface normal as $V=V_0+V_1\cos^2\theta$, with $V_0,V_1>0$, and let all directions of the axis be equally likely. Then $u=|\cos\theta|$ is uniformly distributed between 0 and 1. The condition $V<E$ reads $u<\sqrt{(E-V_0)/V_1}$, so that

$$S(E)=\sqrt{\frac{E-V_0}{V_1}}\qquad (V_0\le E\le V_0+V_1),$$

with $S=0$ below this range and $S=1$ above it.

### 3. The error-function curve

Now let a fraction $A$ of the configurations have finite barriers, and let these be distributed as a Gaussian with centre $E_0>0$ and width parameter $W>0$:

$$P(V)=\frac{A}{W\sqrt{\pi}}\,e^{-(V-E_0)^2/W^2}. \tag{3}$$

The variance of this distribution is $W^2/2$. Integrating from $-\infty$ to $E$ gives

$$S(E)=\frac A2\left[1+\operatorname{erf}\!\left(\frac{E-E_0}{W}\right)\right]. \tag{4}$$

Thus $A$ is the limit of $S$ at high energy, and $E_0$ is the energy at which $S=A/2$.

The Gaussian extends to $V\le 0$. A configuration with $V\le0$ has its top at or below the energy of the free molecule and is open at every $E>0$. The fraction of such configurations is

$$S(0)=\frac A2\operatorname{erfc}\!\left(\frac{E_0}{W}\right),\qquad \operatorname{erfc}=1-\operatorname{erf}. \tag{5}$$

### 4. Normal energies of the arriving molecules

In a gas of number density $n$, the number of molecules that reach unit area per unit time with normal speed between $v_z$ and $v_z+dv_z$ is

$$n\,v_z\sqrt{\frac{\beta m}{2\pi}}\;e^{-\beta m v_z^2/2}\,dv_z .$$

The factor $v_z$ appears because molecules of speed $v_z$ arrive from a layer whose thickness is proportional to $v_z$. With $dE=m v_z\,dv_z$ this becomes

$$\frac{n}{m}\sqrt{\frac{\beta m}{2\pi}}\;e^{-\beta E}\,dE .$$

Integration over $E$ from 0 to $\infty$ gives the total flux $n/\sqrt{2\pi m\beta}$. Division by this flux leaves the normalised distribution of normal energy among arriving molecules,

$$f(E)=\beta\,e^{-\beta E},\qquad E>0, \tag{6}$$

whose mean is $k_BT$.

### 5. Thermal average for any barrier distribution

The thermal sticking probability is $\langle S\rangle=\int_0^\infty S(E)f(E)\,dE$. We insert (1) and exchange the order of integration, which Tonelli's theorem permits because the integrand is non-negative. With $V_+=\max(V,0)$,

$$\langle S\rangle=\int d\mu(q)\int_{V_+(q)}^{\infty}\beta e^{-\beta E}\,dE=\int d\mu(q)\,e^{-\beta V_+(q)}. \tag{7}$$

Each configuration contributes its own Boltzmann factor, and configurations with $V=+\infty$ contribute zero. Sorted by barrier height, (7) reads

$$\langle S\rangle=S(0)+\int_0^\infty P(V)\,e^{-\beta V}\,dV. \tag{8}$$

In the example of Section 2 this gives

$$\langle S\rangle=e^{-\beta V_0}\int_0^1e^{-\beta V_1u^2}du=e^{-\beta V_0}\,\frac{\sqrt\pi\,\operatorname{erf}\sqrt{\beta V_1}}{2\sqrt{\beta V_1}} .$$

We define the activation energy of sticking by the local slope of the Arrhenius plot, $\ln\langle S\rangle$ against $1/T$:

$$E_a=-\frac{d\ln\langle S\rangle}{d\beta}. \tag{9}$$

For $\beta>0$ the function $V_+e^{-\beta V_+}$ is bounded, and so is $V_+^2e^{-\beta V_+}$. Equation (7) may therefore be differentiated twice under the integral:

$$E_a=\frac{\int d\mu\,V_+e^{-\beta V_+}}{\int d\mu\,e^{-\beta V_+}},\qquad
\frac{d^2\ln\langle S\rangle}{d\beta^2}=-\frac{dE_a}{d\beta}=\operatorname{Var}_\beta(V_+)\ge 0. \tag{10}$$

Here $\operatorname{Var}_\beta$ is the variance with weight $e^{-\beta V_+}d\mu$. The activation energy is the mean barrier under this weight. A spread of $V_+$ among the configurations of finite barrier makes the Arrhenius plot convex, and $E_a$ then rises with temperature.

The activation energy also fixes the mean normal energy of the molecules that stick. Since $\int_0^\infty S\,e^{-\beta E}dE=\langle S\rangle/\beta$,

$$\langle E\rangle_{\text{stick}}=-\frac{d}{d\beta}\ln\frac{\langle S\rangle}{\beta}=E_a+k_BT. \tag{11}$$

### 6. Thermal average for the error-function curve

We insert the Gaussian (3) into (8) and complete the square in the exponent:

$$-\frac{(V-E_0)^2}{W^2}-\beta V=-\frac{(V-E_\beta)^2}{W^2}-\beta E_0+\frac{\beta^2W^2}{4},\qquad E_\beta=E_0-\frac{\beta W^2}{2}. \tag{12}$$

The Boltzmann factor shifts the Gaussian down by $\beta W^2/2$ and leaves its width unchanged. With

$$G=\exp\!\left(-\beta E_0+\frac{\beta^2W^2}{4}\right),\qquad x=\frac{E_\beta}{W},\qquad y=\frac{E_0}{W},$$

the integral over $V>0$ is $\tfrac12 A\,G\operatorname{erfc}(-x)$. Adding (5) gives the complete average

$$\langle S\rangle=\frac A2\Big[\operatorname{erfc}(y)+G\operatorname{erfc}(-x)\Big]. \tag{13}$$

If the shifted Gaussian lies well inside $V>0$, then $\operatorname{erfc}(-x)$ is close to 2. Dropping the term $\operatorname{erfc}(y)$ as well leaves the closed form

$$\boxed{\;\langle S\rangle\simeq A\exp\!\left[-\frac{E_0}{k_BT}+\frac{W^2}{(2k_BT)^2}\right],\qquad E_a\simeq E_\beta=E_0-\frac{W^2}{2k_BT}\;} \tag{14}$$

The second expression follows from the first by (9). In this form $\ln\langle S\rangle$ is a parabola in $1/T$, with second derivative $W^2/2$ in $\beta$. This is the variance of the shifted Gaussian, as (10) requires.

The tangent to the parabola at a given $\beta$, continued to $1/T=0$, meets the axis at $\ln A_{\text{app}}=\ln(AG)+\beta E_\beta$. Hence

$$A_{\text{app}}=A\,\exp\!\left[-\frac{W^2}{(2k_BT)^2}\right]. \tag{15}$$

A straight line fitted locally thus gives a prefactor below $A$ together with an activation energy below $E_0$.

### 7. Error bounds for the closed form

**Sticking probability.** From (12), $x^2=y^2-\beta E_0+\beta^2W^2/4$, so $G=e^{x^2-y^2}$. Define

$$\Phi(x)=e^{x^2}\operatorname{erfc}(x)=\frac{2}{\sqrt\pi}\int_0^\infty e^{-t^2-2xt}\,dt . \tag{16}$$

The integral shows that $\Phi$ is positive and decreasing. Dividing (13) by $AG$ and using $\operatorname{erfc}(-x)=2-\operatorname{erfc}(x)$, we find

$$1-\frac{\langle S\rangle}{AG}=\frac12\left[\operatorname{erfc}(x)-\frac{\operatorname{erfc}(y)}{G}\right]=\frac{e^{-x^2}}{2}\big[\Phi(x)-\Phi(y)\big].$$

Because $x<y$, the bracket is positive. Because $\Phi(y)>0$, the whole is smaller than $\tfrac12e^{-x^2}\Phi(x)$. Therefore

$$0<1-\frac{\langle S\rangle}{AG}<\frac12\operatorname{erfc}\!\left(\frac{E_\beta}{W}\right). \tag{17}$$

The closed form overestimates $\langle S\rangle$, by a fraction that vanishes as $E_\beta/W$ grows.

**Activation energy.** To differentiate (13) we use $dG/d\beta=-E_\beta G$ and $dx/d\beta=-W/2$, together with $G\,e^{-x^2}=e^{-y^2}$. The result is

$$E_a=\frac{E_\beta\,G\operatorname{erfc}(-x)+(W/\sqrt\pi)\,e^{-y^2}}{\operatorname{erfc}(y)+G\operatorname{erfc}(-x)}. \tag{18}$$

Subtracting $E_\beta$ gives

$$E_a-E_\beta=\frac{W e^{-y^2}\left[1/\sqrt\pi-x\,\Phi(y)\right]}{\operatorname{erfc}(y)+G\operatorname{erfc}(-x)} .$$

Omitting $e^{-t^2}$ in (16) shows that $y\,\Phi(y)<1/\sqrt\pi$. With $x<y$ the bracket is then positive. For $x\ge0$ the bracket is at most $1/\sqrt\pi$, and the denominator exceeds $G$ because $\operatorname{erfc}(-x)\ge1$. Hence

$$0<E_a-E_\beta<\frac{W}{\sqrt\pi}\,e^{-E_\beta^2/W^2}\qquad(E_\beta\ge0). \tag{19}$$

Both bounds lead to the same criterion: (14) holds when $E_\beta$ is large against $W$. To keep $E_\beta\ge rW$ for a chosen $r<E_0/W$, the temperature must satisfy

$$k_BT\ge\frac{W^2}{2(E_0-rW)}. \tag{20}$$

The parabola has its minimum where $E_\beta=0$, at $k_BT^*=W^2/(2E_0)$. Below $T^*$ the closed form rises on cooling. The complete average cannot do so, because $E_a\ge0$ by (10); as $T\to0$ it falls to $S(0)$, as (7) shows.

### 8. Illustration: a model of H₂ on Cu(111)

Take H₂ striking Cu(111), described by (4) with the assumed parameters $E_0=$ 0.6 eV, $W=$ 0.17 eV and $A=$ 0.25. They are kept the same at all temperatures, in line with premise 4. The results below are those of this model.

At 600 K the thermal energy is $k_BT=$ 0.0517 eV. The shift of the Gaussian is $W^2/(2k_BT)=$ 0.279 eV, which leaves $E_\beta=$ 0.321 eV. The exponent in (14) consists of $-E_0/(k_BT)=$ −11.6 and $W^2/(2k_BT)^2=$ 2.70. Together they give $AG=$ 3.40 × 10⁻⁵. The table compares the closed form (14) with the complete expressions (13) and (18).

| $T$ (K) | $\langle S\rangle$, closed form | $\langle S\rangle$, complete | $E_\beta$ (eV) | $E_a$, complete (eV) |
|---|---|---|---|---|
| 300 | 1.03 × 10⁻⁶ | 7.28 × 10⁻⁷ | 0.0410 | 0.101 |
| 600 | 3.40 × 10⁻⁵ | 3.40 × 10⁻⁵ | 0.321 | 0.321 |
| 900 | 3.63 × 10⁻⁴ | 3.63 × 10⁻⁴ | 0.414 | 0.414 |

**Validity.** At 600 K the closed form exceeds the complete average by 0.16 per cent. At 300 K it is too large by a factor of 1.42, and $E_\beta$ is less than half of $E_a$. The minimum of the parabola lies at $T^*=$ 279 K. By (20), the condition $E_\beta\ge 3W/2$ requires a temperature of at least 486 K. The bound (17) then limits the relative error of the closed form to 1.7 per cent.

**Effect of the spread.** If all reactive configurations had the barrier $E_0$, the sticking probability at 600 K would be $Ae^{-\beta E_0}=$ 2.28 × 10⁻⁶. The spread of barriers raises it by a factor of 14.9. By (11), the molecules that stick at this temperature have a mean normal energy of 0.373 eV, which is below $E_0$.

**Curvature.** The tangent to the Arrhenius plot at 600 K has, by (15), the apparent prefactor 0.0168. Continued to 300 K with the complete values of $\langle S\rangle$ and $E_a$ at 600 K, the tangent predicts a sticking probability of 6.81 × 10⁻⁸. The complete average at 300 K is larger than this by a factor of 10.7, in the direction that the convexity in (10) demands.